\section*{Tilted implantation of dense fins: shadowing and sidewall dose}

\section*{Problem}

Long parallel fins stand on a wafer. Each is $H=40$ nm high and $W=10$ nm wide, with vertical walls and a flat, bare top. The gaps between them are $S=20$ nm wide. Ions arrive in a parallel beam tilted by an angle $\theta$ from the wafer normal, in the plane perpendicular to the length of the fins.

\begin{enumerate}
\item[(a)] Find the largest tilt at which the beam still reaches the base of a fin wall.
\item[(b)] The wafer receives two equal implants at this tilt, one from each side. Show that the areal dose on a wall is $0.25$ of the areal dose on a fin top.
\item[(c)] The total fluence is $1\times10^{15}$ cm$^{-2}$, split equally between the two implants. Find both areal doses, and judge how well the ratio describes the dopants that stay in the fin.
\end{enumerate}

The fluence $\Phi$ of one implant is the number of ions per unit area perpendicular to the beam. Areal dose means the number of ions that arrive per unit area of the surface in question, whether or not they stay there. Ions travel in straight lines outside the solid, the fins are opaque with sharp corners, and the beam has no angular spread. Part (c) returns to the assumption that the fins are opaque.

\section*{Hints}

\begin{enumerate}
\item Draw two neighbouring fins in cross-section. Which single ray separates the lit part of a wall from its shadow? How far does that ray fall while it crosses the gap?
\item A flat strip intercepts as many ions as its projection perpendicular to the beam. Find this projection for a horizontal strip and for a vertical one.
\item For each surface, count how many of the two implants can see it.
\item For part (c), follow an ion that enters a fin top very close to an edge. Must it stop inside the fin?
\end{enumerate}

\section*{Solution}

\subsection*{(a) The largest tilt}

Let $x$ run across the fins and $z$ upwards from the gap floor. Place the wall of interest at $x=0$, facing a gap that extends from $x=-S$ to $x=0$. The neighbouring fin ends at $x=-S$, and its upper edge is the point $(-S,H)$. A beam travelling towards positive $x$ and downwards has the unit direction
\begin{equation}
\mathbf d=(\sin\theta,\,-\cos\theta),\qquad 0<\theta<90^\circ .
\end{equation}
The ray that just grazes the neighbour's upper edge is, with $s$ the distance travelled beyond that edge,
\begin{equation}
x=-S+s\sin\theta,\qquad z=H-s\cos\theta .
\end{equation}
It meets the plane of the wall when $x=0$, which gives $s=S/\sin\theta$. Its height there is
\begin{equation}
z_{\rm g}=H-\frac{S}{\sin\theta}\cos\theta=H-\frac{S}{\tan\theta}.
\label{eq:graze}
\end{equation}
All rays are parallel, so a ray that passes above the edge meets the wall above $z_{\rm g}$, and a ray that would meet it below $z_{\rm g}$ is stopped by the neighbour. Fins further away add no shadow: followed backwards, the grazing ray rises, and it passes above their equally high tops.

The lit height, measured down from the top of the wall, is therefore
\begin{equation}
h=\min\left(H,\frac{S}{\tan\theta}\right).
\label{eq:lit}
\end{equation}
The base is reached if $z_{\rm g}\le 0$. From Eq.~\eqref{eq:graze} this means $S/\tan\theta\ge H$. Multiplying by $\tan\theta$, which is positive, and dividing by $H$ gives
\begin{equation}
\tan\theta\le\frac{S}{H}.
\end{equation}
The tangent increases with angle in this range, so the largest tilt is
\begin{equation}
\theta_{\rm m}=\arctan\frac{S}{H}
=\arctan\frac{20}{40}=26.57^\circ .
\label{eq:max}
\end{equation}
The fin width does not enter, because only the facing edge of the neighbour casts the limiting shadow. A narrow gap or a tall fin forces the beam towards the wafer normal.

\subsection*{(b) The dose ratio}

Take a flat strip of width $w$ in the cross-section, with unit normal $\mathbf n$. Seen along the beam, its width is $w|\mathbf d\cdot\mathbf n|$. Per unit length of fin it intercepts $\Phi w|\mathbf d\cdot\mathbf n|$ ions. Dividing by its own width $w$ gives the areal dose
\begin{equation}
N=\Phi\,|\mathbf d\cdot\mathbf n| .
\end{equation}
The top has $\mathbf n=(0,1)$, and the wall facing the beam has $\mathbf n=(-1,0)$. One implant therefore deposits
\begin{equation}
N_{\rm top}^{(1)}=\Phi\cos\theta,\qquad
N_{\rm wall}^{(1)}=\Phi\sin\theta .
\end{equation}
The wall value holds at every lit point, since neither the fluence nor the angle changes with height. The dose is uniform down to the edge of the shadow.

The second implant comes from the opposite side. It strikes the same tops at the same angle to their normal, but it strikes the other wall of each fin. A top thus receives two contributions and each wall one:
\begin{equation}
N_{\rm top}=2\Phi\cos\theta,\qquad N_{\rm wall}=\Phi\sin\theta .
\label{eq:two}
\end{equation}
For $\theta\le\theta_{\rm m}$, where the whole wall is lit, the ratio is
\begin{equation}
r=\frac{N_{\rm wall}}{N_{\rm top}}
=\frac{\Phi\sin\theta}{2\Phi\cos\theta}
=\frac{\tan\theta}{2}.
\label{eq:ratio}
\end{equation}
At the largest tilt, $\tan\theta_{\rm m}=S/H$, and so
\begin{equation}
r_{\rm m}=\frac{S}{2H}=\frac{20}{2\times40}=0.25 ,
\label{eq:quarter}
\end{equation}
as was to be shown. The factor 2 comes from the top, which sees both beams. After a single implant the ratio for the lit wall would be $0.5$, while the other wall would have received nothing.

The ratio does not depend on how fluence is quoted. If an implant is specified by the number of ions $D$ per unit area of wafer plane, then $D=\Phi\cos\theta$. The top receives $2D$ and the wall $D\tan\theta$, and their ratio is again $(\tan\theta)/2$. The individual doses do depend on the convention.

Counting ions gives a check on the result. One period of the structure has width $W+S$. Two implants bring $2(W+S)\Phi\cos\theta$ ions to it per unit fin length. At $\theta_{\rm m}$ the two walls and the top of one fin receive
\begin{align}
2H\Phi\sin\theta_{\rm m}+2W\Phi\cos\theta_{\rm m}
&=2H\Phi\,\frac{S}{H}\cos\theta_{\rm m}+2W\Phi\cos\theta_{\rm m}\nonumber\\
&=2(S+W)\Phi\cos\theta_{\rm m},
\label{eq:count}
\end{align}
where the first line uses $\sin\theta_{\rm m}=(S/H)\cos\theta_{\rm m}$. This is the whole supply. At the largest tilt every ion that enters a gap lands on a wall, and none lands directly on the floor.

Equation~\eqref{eq:count} also shows how the ions are shared. The walls take the fraction $S/(S+W)=20/30$, or two thirds of all ions. Their areal dose is four times smaller than that of the top, but their combined height of 80 nm is eight times the width of the top.

If the wall is to receive the same areal dose as the top, Eq.~\eqref{eq:ratio} requires $\tan\theta=2$. The base is then lit only if $S\ge2H$, which is 80 nm for these fins. With two opposite beams and a 20 nm gap, equal incident doses over the full wall are out of reach.

\subsection*{(c) Doses, and what stays in the fin}

Each implant has $\Phi=5\times10^{14}$ cm$^{-2}$. With $\sin\theta_{\rm m}=0.4472$ and $\cos\theta_{\rm m}=0.8944$, Eq.~\eqref{eq:two} gives
\begin{align}
N_{\rm wall}&=5\times10^{14}\times0.4472
=2.24\times10^{14}\ {\rm cm^{-2}},\\
N_{\rm top}&=2\times5\times10^{14}\times0.8944
=8.94\times10^{14}\ {\rm cm^{-2}} .
\end{align}
These are incident doses. The retained dose differs, for the values assumed below chiefly because a fin is not much wider than the distance an ion travels inside it.

\paragraph{Leakage through the top edges.}
Suppose that each ion travels a straight path of length $R=5$ nm in the solid. This is a rough assumed value for a low-energy implant. The path has a horizontal part $R\sin\theta_{\rm m}=2.24$ nm and a vertical part $R\cos\theta_{\rm m}=4.47$ nm. An ion that enters the top at a distance $u$ from the edge ahead of it leaves through the wall if $u<R\sin\theta_{\rm m}$. The top is lit uniformly, so the escaping fraction is
\begin{equation}
f=\frac{R\sin\theta_{\rm m}}{W}=\frac{2.24}{10}=0.224 .
\end{equation}
The opposite beam loses the same fraction at the other edge, so $f$ applies to the total top dose as well.

The escaped ions do not reach the next wall. Between its entry point and the plane of that wall, such an ion moves horizontally by $u+S$ and would fall by
\begin{equation}
\frac{u+S}{\tan\theta_{\rm m}}=\frac{(u+S)H}{S}=H+\frac{uH}{S}>H .
\end{equation}
It therefore strikes the floor first. It has fallen by $H$ after a horizontal distance $H\tan\theta_{\rm m}=S$, which leaves it a distance $u$ short of the wall. The leaked ions thus fill a floor strip 2.24 nm wide beside each wall.

Ions that enter through a wall reach a depth of 2.24 nm, well short of the opposite wall, and remain in the solid. If retained ions are counted by the face through which they entered, the ratio becomes
\begin{equation}
r_{\rm ret}=\frac{r_{\rm m}}{1-f}=\frac{0.25}{1-0.224}=0.32 .
\label{eq:ret}
\end{equation}
This is nearly 30\% above the incident ratio. The rise comes from a loss at the top, not from a gain at the wall. The count also includes ions that enter within 4.47 nm of the base and come to rest below floor level. They are retained by the wafer, but not by the fin above the floor. They make up the fraction $4.47/40=0.112$ of the wall ions. Without them, the ratio for ions that stay in the fin above the floor is $0.25\times0.888/0.776=0.286$.

\paragraph{Other corrections.}
The beam meets the wall at $63.4^\circ$ from the wall normal, whereas it meets the top at $26.6^\circ$. If the wall reflected an extra 10\% of its ions, and none were caught elsewhere on a wall, the ratio $0.25$ would fall to $0.225$. The 10\% is an assumed figure, since reflection depends on the ion, its energy and the surface. Sputtering matters much less. With an assumed yield of 2 atoms per ion and an atomic density of $5\times10^{22}$ cm$^{-3}$, the wall recedes by
\begin{equation}
\frac{2\times2.24\times10^{14}}{5\times10^{22}}\ {\rm cm}
=0.09\ {\rm nm}.
\end{equation}

Scattering and annealing move the dopants after they have entered. An assumed straggle of 2 nm is 5\% of the fin height, so along the height of the wall it blurs only the ends of the dose profile. Across the fin, however, it is comparable with the 2.24 nm that sets both the edge leakage and the depth of the ions that enter through a wall. Some of these ions may scatter back out through the wall they entered, so $r_{\rm ret}$ is an estimate and not a precise correction. Suppose that the end points are spread normally, with a standard deviation of 2 nm in each direction, and that no ion which leaves a fin is caught by another. About 13\% of the wall ions then end outside the wall they entered, and about 26\% of the top ions end outside the fin. The ratio for ions that stay above the floor becomes $0.25\times0.888\times0.87/0.74\approx0.26$, so most of the rise to $0.286$ is cancelled. For an anneal of $t=1$ s with an assumed diffusivity $\mathcal D=10^{-14}$ cm$^2$/s, the diffusion length $2\sqrt{\mathcal D t}$ is 2 nm. That is a fifth of the fin width. Such an anneal changes the concentration profile, but it cannot change the number of ions that arrived at each face.

\paragraph{Comparison with real devices.}
The parameters are round values in the regime of source and drain extension implants for dense fin transistors, where fins are several nanometres wide and some tens of nanometres high, and fluences near $10^{15}$ cm$^{-2}$ are in use. The period of 30 nm is at the dense end. The assumption that fails most clearly here is that a fin keeps all ions that strike it: for the assumed 5 nm path, edge leakage moves the ratio from $0.25$ to about $0.32$, or to about $0.29$ if only ions that stop above floor level are counted. These two values hold for straight paths without straggle. Straggle out through the walls and extra reflection there act in the opposite direction, and can cancel much of the shift. The value $0.25$ is thus a statement about geometry and incident ions. Predicting the retained dose for a given process requires the actual ion, energy and fin shape.

\section*{Variation 1: the wrong tilt}

\emph{Both implants are made at $35^\circ$ instead of $\theta_{\rm m}$, with the fluence held fixed. What happens to the wall dose?}

The base is now in shadow. Equation~\eqref{eq:lit} gives the lit height
\begin{equation}
h=\frac{20\ {\rm nm}}{\tan35^\circ}=28.6\ {\rm nm},
\end{equation}
so the lowest 11.4 nm receive no direct ions. In the lit part the ratio to the top is larger than before, $(\tan35^\circ)/2=0.350$. The average over the whole wall follows by spreading the ions on the lit part over the height $H$:
\begin{equation}
\overline N_{\rm wall}=\Phi\sin\theta\,\frac{h}{H}
=\Phi\sin\theta\,\frac{S}{H\tan\theta}
=\Phi\,\frac{S}{H}\cos\theta .
\end{equation}
Dividing by $N_{\rm top}=2\Phi\cos\theta$ gives
\begin{equation}
\overline r=\frac{S}{2H}=0.25\qquad(\theta\ge\theta_{\rm m}).
\end{equation}
The average ratio has stopped rising. Beyond $\theta_{\rm m}$ all ions that enter the gap already land on a wall, and a larger tilt crowds them into its upper part. At fixed fluence the number of ions that enter the gap also falls, in proportion to $\cos\theta$. From $\theta_{\rm m}$ to $35^\circ$ the dose on the lit part therefore rises from $0.447\,\Phi$ to $0.574\,\Phi$, while the average over the whole wall falls from $0.447\,\Phi$ to $0.410\,\Phi$.

Below $\theta_{\rm m}$ some ions reach the floor. One beam shadows a width $H\tan\theta$ of it and lights the remaining $S-H\tan\theta$ with areal dose $\Phi\cos\theta$. Averaged over the floor, two beams give
\begin{equation}
\overline N_{\rm floor}=2\Phi\cos\theta
\left(1-\frac{H\tan\theta}{S}\right)\qquad(\theta\le\theta_{\rm m}).
\end{equation}
Counting straight rays launched uniformly across the beam gives the following values, in agreement with these formulas.

\begin{center}
\begin{tabular}{cccc}
$\theta$ & $h$ (nm) & $\overline r$ & $\overline N_{\rm floor}/\Phi$\\
\hline
$15.00^\circ$ & 40.0 & 0.134 & 0.897\\
$25.57^\circ$ & 40.0 & 0.239 & 0.078\\
$26.57^\circ$ & 40.0 & 0.250 & 0.000\\
$27.57^\circ$ & 38.3 & 0.250 & 0.000\\
$35.00^\circ$ & 28.6 & 0.250 & 0.000
\end{tabular}
\end{center}

The two directions of error have different consequences. If both beams are tilted $1^\circ$ too little, the wall stays fully lit, but the ratio drops by about 4\% of its value and some ions reach the floor. If both are tilted $1^\circ$ too much, the average ratio is unchanged, but the lowest 1.7 nm of the wall are left dry. When the base must be doped and some floor dose is acceptable, the safer error in this model is towards a smaller tilt.

\section*{Variation 2: a cap left on the fins}

\emph{Each fin carries a cap of thickness $c=5$ nm, as wide as the fin and thick enough to stop the ions. Find the new largest tilt and the new ratio.}

The edge that casts the shadow now lies at height $H+c$. The grazing ray must fall by this full height while it crosses the same gap, so $H$ in Eq.~\eqref{eq:max} is replaced by $H+c$:
\begin{equation}
\theta_{\rm m}'=\arctan\frac{S}{H+c}
=\arctan\frac{20}{45}=23.96^\circ .
\end{equation}
The wall still sees one beam and the upper face of the cap sees two. The ratio of wall dose to the dose on the cap is
\begin{equation}
r_{\rm m}'=\frac{\tan\theta_{\rm m}'}{2}=\frac{S}{2(H+c)}
=\frac{20}{90}=0.222 .
\end{equation}
The reference surface has changed. If the cap is treated as opaque, like the fins, the ions counted in the denominator stop in it, and the fin top beneath receives none of them. The fin is then doped through its walls alone, and $0.222$ does not compare two doped faces of the fin. With a finite path in the solid, some ions that enter the side of the cap near its base pass down into the fin top. For the 5 nm path of part (c), taken to hold in the cap as well, they make up about a tenth of the ions that stop in the fin above the floor.

If the tilt were left at the old value of $26.57^\circ$, the lit height measured from the top of the cap would be $S/\tan\theta_{\rm m}=40$ nm out of 45 nm. The lowest 5 nm of the fin wall would then be dry. At that tilt, each nanometre of cap removes one nanometre of lit wall at the base.

The same construction applies to any opaque edge beside the fins. If a mask edge of height $M$ stands at a horizontal distance $L$ from the wall, the base is lit only for $\tan\theta\le L/M$. Where this is less than $S/H$, the mask and not the neighbouring fin sets the largest tilt.

\section*{Calculated quantities}
\begin{verbatim}
fin height, gap, width: 40, 20, 10 nm
total fluence, per implant: 1.00e+15, 5.00e+14 cm^-2
largest tilt, ray search: 26.565 deg
largest tilt, arctan(S/H): 26.565 deg
sin, cos, tan of largest tilt: 0.4472, 0.8944, 0.5000
traced wall dose at largest tilt: 2.236e+14 cm^-2
traced top dose at largest tilt: 8.944e+14 cm^-2
traced wall/top ratio: 0.2500
formula S/(2H): 0.2500
Traced: tilt (deg), lit height (nm), height-averaged wall/top ratio,
  mean floor dose / fluence of one implant
  15.00  40.00  0.1340  0.8966
  25.57  40.00  0.2392  0.0781
  26.57  40.00  0.2500  0.0000
  27.57  38.31  0.2500  0.0000
  35.00  28.56  0.2500  0.0000
local wall/top ratio in lit part at 35 deg: 0.3501
dry foot for tilt 1 deg too large: 1.69 nm
Neglected effects (rough assumed inputs):
path length in solid: 5.0 nm
depth reached normal to wall: 2.24 nm
descent along wall inside fin: 4.47 nm
top ions leaking through edge: 22.4 %
floor strip hit by leaked ions, each side: 2.24 nm
retained wall/top ratio with leakage: 0.322
cap left on fin: 5 nm; largest tilt: 23.96 deg
wall/cap-top ratio with cap: 0.2222
incidence angle from wall normal: 63.43 deg
extra wall reflection: 10 %; ratio without recapture: 0.2250
sputter yield: 2.0 atoms/ion; density: 5.0e+22 cm^-3
sputter recession of wall: 0.089 nm
straggle: 2.0 nm; share of fin height: 5.0 %
anneal diffusivity: 1.0e-14 cm2/s; time: 1.0 s
diffusion length 2*sqrt(D*t): 2.00 nm
\end{verbatim}
